# Comment on inferring border traps from accumulation-capacitance dispersion: a numerical check

```python
# RESULT UNDER TEST: a trap-free MOS capacitor with access resistance shows an
# accumulation capacitance that falls with frequency, and a border-trap model
# without resistance can match its readings at two frequencies exactly.
# Loss and series-mode capacitance then differ between the two explanations.
# Symbols: Z impedance, C* = 1/(j omega Z) complex capacitance,
# Cp = Re C* parallel-mode capacitance, D = -Im C*/Re C* loss factor,
# Cser = 1/Re(1/C*) series-mode capacitance, Rsh sheet resistance,
# Cs semiconductor capacitance per area, N border-trap density,
# tau0*exp(2*kappa*x) trap capture time at depth x in the oxide.
# Inputs are rough typical values for Al2O3 on n-GaN. SI units inside,
# except the trap solver, which uses nm and uF/cm2.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import fsolve
from scipy.special import iv

q, hbar, m_e, eps0 = const.e, const.hbar, const.m_e, const.epsilon_0
UF_CM2 = 1e-2                       # one uF/cm2 in F/m2

oxide_nm, eps_oxide_rel, eps_gan_rel = 10.0, 9.0, 8.9
cs_uf = 3.0                         # accumulation capacitance, uF/cm2
gate_radius, gap = 100e-6, 20e-6
layer_thickness, doping, mobility = 1e-6, 1e23, 400e-4
contact_ohm_m = 1e-3                # 1 ohm mm
barrier_ev, oxide_mass, tau0 = 2.1, 0.23, 1e-12
f_low, f_high = 1e5, 1e6

eps_uf_nm = eps_oxide_rel * eps0 / (UF_CM2 * 1e-9)
kappa_nm = np.sqrt(2 * oxide_mass * m_e * barrier_ev * q) / hbar * 1e-9
sheet = 1 / (q * doping * mobility * layer_thickness)
c_area_uf = 1 / (1 / cs_uf + oxide_nm / eps_uf_nm)
c_area = c_area_uf * UF_CM2
gate_area = np.pi * gate_radius**2
c_true = c_area * gate_area


def disk_impedance(freq, radius, rsh, cap_area):
    u = np.sqrt(2j * np.pi * freq * cap_area * rsh) * radius
    return rsh / (2 * np.pi) * iv(0, u) / (u * iv(1, u))


def resistive_cstar(freq, radius=gate_radius, rsh_gate=sheet, rsh_gap=sheet,
                    cap_area=c_area, inductance=0.0):
    outer = radius + gap
    z = disk_impedance(freq, radius, rsh_gate, cap_area)
    z += rsh_gap * np.log(outer / radius) / (2 * np.pi)
    z += contact_ohm_m / (2 * np.pi * outer)
    z += 2j * np.pi * freq * inductance
    return 1 / (2j * np.pi * freq * z)


def trap_density_cap(x_nm, freq, density):
    # density in cm^-3 eV^-1; result in uF/cm2 per nm
    s = 2j * np.pi * freq * tau0 * np.exp(2 * kappa_nm * x_nm)
    return q * density * 0.1 * np.log(1 + s) / s


def trap_cstar(freq, density, thickness):
    def slope(x, c):
        return trap_density_cap(x, freq, density) - c**2 / eps_uf_nm
    sol = solve_ivp(slope, (0, thickness), [cs_uf + 0j], method="DOP853",
                    rtol=1e-11, atol=1e-14)
    assert sol.success
    return sol.y[0, -1]


def loss(cstar):
    return -cstar.imag / cstar.real


def series_cap(cstar):
    return 1 / (1 / cstar).real


def drop(function):
    return 1 - function(f_high).real / function(f_low).real


def series_drop(function):
    return 1 - series_cap(function(f_high)) / series_cap(function(f_low))


def solve_chain(links, shunts, source):
    ab = np.zeros((3, len(shunts)), complex)
    ab[1] = shunts
    ab[1, :-1] += links
    ab[1, 1:] += links
    ab[0, 1:] = -links
    ab[2, :-1] = -links
    return solve_banded((1, 1), ab, source)


def lock_in(rate, start, omega):
    period = 2 * np.pi / omega
    times = 5 * period + period * np.arange(400) / 400
    sol = solve_ivp(rate, (0, 6 * period), [start], t_eval=times,
                    method="DOP853", rtol=1e-10, atol=1e-13)
    return 2 * np.mean(sol.y[0] * np.exp(-1j * omega * times))


# Lumped series circuit: integrate the capacitor voltage in time (R = C = 1).
w_test = 0.5
v_cap = lock_in(lambda t, v: np.cos(w_test * t) - v, 0.0, w_test)
y_time = 1 - v_cap
assert abs(y_time.imag / w_test - 1 / (1 + w_test**2)) < 1e-6
assert abs(y_time.real / y_time.imag - w_test) < 1e-6

# Trap rate equation: both capture and emission are modulated.
occ, amp, w_trap = 0.3, 1e-3, 1.5


def occupation_rate(t, f):
    v = amp * np.cos(w_trap * t)
    emission = (1 - occ) / occ * np.exp(-0.6 * v)
    return np.exp(0.4 * v) * (1 - f) - emission * f


response = lock_in(occupation_rate, occ, w_trap) / amp
expected = occ * (1 - occ) / (1 + 1j * w_trap * occ)
assert abs(response / expected - 1) < 1e-4

# Energy integral of the trap response, energies in units of kT.
u_test = 3.0


def energy_integrand(e):
    f = 1 / (1 + np.exp(e))
    return f * (1 - f) / (1 + 1j * u_test * f)


integral = (quad(lambda e: energy_integrand(e).real, -40, 40, limit=200)[0]
            + 1j * quad(lambda e: energy_integrand(e).imag, -40, 40,
                        limit=200)[0])
assert abs(integral - np.log(1 + 1j * u_test) / (1j * u_test)) < 1e-7

# Ring network for the sheet under the gate and in the gap.
cells = 1200
outer_radius = gate_radius + gap
dr = outer_radius / cells
centres = (np.arange(cells) + 0.5) * dr
faces = np.arange(1, cells) * dr
omega_high = 2 * np.pi * f_high
ring_links = 2 * np.pi * faces / (sheet * dr)
ring_shunts = np.where(centres < gate_radius,
                       1j * omega_high * c_area * 2 * np.pi * centres * dr, 0)
edge = 2 * np.pi * (outer_radius - dr / 4) / (sheet * dr / 2)
ring_shunts[-1] += edge
drive = np.zeros(cells, complex)
drive[-1] = edge
ring_voltage = solve_chain(ring_links, ring_shunts, drive)
z_network = 1 / (edge * (1 - ring_voltage[-1]))
r_gap = sheet * np.log(outer_radius / gate_radius) / (2 * np.pi)
z_disk = disk_impedance(f_high, gate_radius, sheet, c_area)
assert abs(z_network / (z_disk + r_gap) - 1) < 1e-4

# Low-frequency expansion of the distributed gate impedance.
residue = -omega_high * c_true * z_disk.imag - 1
residue_law = (omega_high * c_true * sheet)**2 / (192 * np.pi**2)
assert abs(residue / residue_law - 1) < 0.01
assert abs(z_disk.real / (sheet / (8 * np.pi)) - 1) < 0.01

# Poisson problem with trap charge against the Riccati solution.
nodes = 4000
h = oxide_nm / nodes
depths = np.arange(nodes) * h
test_density = 3e19
shunts = trap_density_cap(depths, f_high, test_density) * h
shunts[0] = shunts[0] / 2 + cs_uf
shunts[-1] += eps_uf_nm / h
source = np.zeros(nodes, complex)
source[-1] = eps_uf_nm / h
potential = solve_chain(np.full(nodes - 1, eps_uf_nm / h), shunts, source)
c_poisson = eps_uf_nm / h * (1 - potential[-1])
c_riccati = trap_cstar(f_high, test_density, oxide_nm)
assert abs(c_poisson / c_riccati - 1) < 1e-4

# Weak-trap slope and loss laws against the full trap solution.
weak = 1e16
x_probe = (1 - np.log(omega_high * tau0)) / (2 * kappa_nm)
weight = (1 / cs_uf + x_probe / eps_uf_nm) * c_area_uf
slope_law = q * weak * 0.1 * weight**2 / (2 * kappa_nm)
slope_full = -(trap_cstar(f_high * np.exp(0.1), weak, oxide_nm).real
               - trap_cstar(f_high * np.exp(-0.1), weak, oxide_nm).real) / 0.2
loss_full = -trap_cstar(f_high, weak, oxide_nm).imag
assert abs(slope_full / slope_law - 1) < 0.01
assert abs(loss_full / (np.pi / 2 * slope_law) - 1) < 0.01

# Trap-only sample that matches both readings of the resistive sample.
area_uf_to_f = UF_CM2 * gate_area


def mismatch(p):
    density, thickness = 1e19 * np.exp(p[0]), p[1]
    return [trap_cstar(f, density, thickness).real * area_uf_to_f
            / resistive_cstar(f).real - 1 for f in (f_low, f_high)]


solution, _, flag, message = fsolve(mismatch, [np.log(3.0), 10.6],
                                    xtol=1e-10, epsfcn=1e-8, full_output=True)
assert max(abs(np.array(mismatch(solution)))) < 1e-7, message
fit_density, fit_thickness = 1e19 * np.exp(solution[0]), solution[1]


def fitted_trap(freq):
    return trap_cstar(freq, fit_density, fit_thickness) * area_uf_to_f


r_disk = sheet / (8 * np.pi)
r_contact = contact_ohm_m / (2 * np.pi * outer_radius)
r_total = r_disk + r_gap + r_contact
wrc = omega_high * r_total * c_true
lumped_cp = c_true / (1 + wrc**2)
res_high, trap_high = resistive_cstar(f_high), fitted_trap(f_high)
assert abs(lumped_cp / res_high.real - 1) < 0.005
res_drop, trap_drop = drop(resistive_cstar), drop(fitted_trap)
res_ser, trap_ser = series_drop(resistive_cstar), series_drop(fitted_trap)
assert res_drop > 0.01
assert res_ser < 0.25 * res_drop and trap_ser > 0.9 * trap_drop
assert loss(res_high) > 5 * loss(trap_high)
log_slope = -np.log(fitted_trap(f_high * np.exp(0.1)).real
                    / fitted_trap(f_high * np.exp(-0.1)).real) / 0.2
assert abs(loss(trap_high) / (np.pi / 2 * log_slope) - 1) < 0.05
small_drop = drop(lambda f: resistive_cstar(f, radius=gate_radius / 2))
assert small_drop < res_drop / 3

# Sizes of neglected effects.
overdrive = 2.0
n_acc = c_area * overdrive / q
acc_sheet = 1 / (q * n_acc * 100e-4)
gate_parallel = 1 / (1 / sheet + 1 / acc_sheet)
acc_drop = drop(lambda f: resistive_cstar(f, rsh_gate=gate_parallel))
depletion = np.sqrt(2 * eps_gan_rel * eps0 * 1.0 / (q * doping))
gap_sheet = sheet / (1 - depletion / layer_thickness)
depletion_drop = drop(lambda f: resistive_cstar(f, rsh_gap=gap_sheet))
hot = sheet * (423 / 300)**1.5
hot_drop = drop(lambda f: resistive_cstar(f, rsh_gate=hot, rsh_gap=hot))
c_low_cs = UF_CM2 / (1 / 2.0 + oxide_nm / eps_uf_nm)
cs_drop = drop(lambda f: resistive_cstar(f, cap_area=c_low_cs))
lead_drop = drop(lambda f: resistive_cstar(f, inductance=1e-7))
field = c_area * overdrive / (eps_oxide_rel * eps0)
v_oxide = field * oxide_nm * 1e-9
far_barrier = max(barrier_ev - v_oxide, 0.0)
wkb = (4 * np.sqrt(2 * oxide_mass * m_e) / (3 * hbar * q * field)
       * ((barrier_ev * q)**1.5 - (far_barrier * q)**1.5))
leak = q * n_acc / tau0 * np.exp(-wkb)
leak_ratio = leak / overdrive / (2 * np.pi * f_low * c_area)
fermi_mev = n_acc * np.pi * hbar**2 / (0.2 * m_e) / q * 1e3
assert leak_ratio < 1e-6

print(f"oxide thickness {oxide_nm:.1f} nm, rel. permittivity {eps_oxide_rel}")
print(f"semiconductor capacitance Cs {cs_uf:.1f} uF/cm2")
print(f"gate radius {gate_radius*1e6:.0f} um, gap {gap*1e6:.0f} um")
print(f"layer {layer_thickness*1e6:.1f} um, doping {doping*1e-6:.1e} cm^-3")
print(f"layer mobility {mobility*1e4:.0f} cm2/Vs")
print(f"contact resistance {contact_ohm_m*1e3:.1f} ohm mm")
print(f"barrier {barrier_ev} eV, oxide mass {oxide_mass} m_e")
print(f"tau0 {tau0:.1e} s, kappa {kappa_nm:.3f} nm^-1")
print(f"capacitance per area {c_area_uf:.4f} uF/cm2")
print(f"true capacitance C {c_true*1e12:.2f} pF")
print(f"sheet resistance {sheet:.1f} ohm/square")
print(f"R under gate {r_disk:.2f} ohm, gap {r_gap:.2f} ohm")
print(f"R contact {r_contact:.2f} ohm, total {r_total:.2f} ohm")
print(f"omega R C at 1 MHz {wrc:.4f}")
print(f"lumped Cp at 1 MHz {lumped_cp*1e12:.3f} pF")
print(f"fitted trap density {fit_density:.3e} cm^-3 eV^-1")
print(f"fitted trap-sample oxide {fit_thickness:.3f} nm")
print(f"trap depth probed at 1 MHz {x_probe:.3f} nm")
for f in (1e4, 1e5, 10**5.5, 1e6):
    a, b = resistive_cstar(f), fitted_trap(f)
    print(f"{f/1e3:.1f} kHz: Cp resistive {a.real*1e12:.3f}, "
          f"trap {b.real*1e12:.3f} pF")
    print(f"  D resistive {loss(a):.5f}, trap {loss(b):.5f}")
    print(f"  Cser resistive {series_cap(a)*1e12:.3f}, "
          f"trap {series_cap(b)*1e12:.3f} pF")
print("drops below are from 100 kHz to 1 MHz")
print(f"Cp drop: resistive {res_drop*100:.3f} %, trap {trap_drop*100:.3f} %")
print(f"Cser drop: resistive {res_ser*100:.3f} %, trap {trap_ser*100:.3f} %")
print(f"loss ratio resistive/trap at 1 MHz {loss(res_high)/loss(trap_high):.2f}")
print(f"distributed residue C/Cser-1 at 1 MHz {residue*100:.3f} %")
print(f"Cp drop, half gate radius {small_drop*100:.3f} %")
print(f"Cp drop with accumulation-layer conduction {acc_drop*100:.3f} %")
print(f"  (2 V overdrive, 100 cm2/Vs, {acc_sheet:.0f} ohm/square)")
print(f"Cp drop with gap surface depletion {depletion_drop*100:.3f} %")
print(f"  (1 V surface barrier, depth {depletion*1e9:.1f} nm)")
print(f"Cp drop at 423 K, mobility as T^-1.5: {hot_drop*100:.3f} %")
print(f"Cp drop with Cs = 2 uF/cm2: {cs_drop*100:.3f} %")
print(f"Cp drop with 0.1 uH lead: {lead_drop*100:.3f} %")
print(f"oxide field {field*1e-8:.3f} MV/cm (rough breakdown 8 MV/cm)")
print(f"direct-tunnelling exponent {wkb:.1f}, leakage {leak*1e-4:.1e} A/cm2")
print(f"direct-tunnelling/capacitive admittance at 100 kHz {leak_ratio:.1e}")
print(f"accumulation density {n_acc*1e-4:.2e} cm^-2")
print(f"subband Fermi energy {fermi_mev:.1f} meV (mass 0.2 m_e)")
print(f"thermal energy at 300 K {const.k*300/q*1e3:.2f} meV")
print("checks complete")
```

It prints:

```
oxide thickness 10.0 nm, rel. permittivity 9.0
semiconductor capacitance Cs 3.0 uF/cm2
gate radius 100 um, gap 20 um
layer 1.0 um, doping 1.0e+17 cm^-3
layer mobility 400 cm2/Vs
contact resistance 1.0 ohm mm
barrier 2.1 eV, oxide mass 0.23 m_e
tau0 1.0e-12 s, kappa 3.561 nm^-1
capacitance per area 0.6296 uF/cm2
true capacitance C 197.80 pF
sheet resistance 1560.4 ohm/square
R under gate 62.09 ohm, gap 45.28 ohm
R contact 1.33 ohm, total 108.69 ohm
omega R C at 1 MHz 0.1351
lumped Cp at 1 MHz 194.260 pF
fitted trap density 3.457e+19 cm^-3 eV^-1
fitted trap-sample oxide 11.434 nm
trap depth probed at 1 MHz 1.822 nm
10.0 kHz: Cp resistive 197.804, trap 201.955 pF
  D resistive 0.00135, trap 0.01471
  Cser resistive 197.804, trap 201.999 pF
100.0 kHz: Cp resistive 197.764, trap 197.764 pF
  D resistive 0.01351, trap 0.01391
  Cser resistive 197.800, trap 197.803 pF
316.2 kHz: Cp resistive 197.405, trap 195.789 pF
  D resistive 0.04271, trap 0.01349
  Cser resistive 197.765, trap 195.825 pF
1000.0 kHz: Cp resistive 193.893, trap 193.893 pF
  D resistive 0.13474, trap 0.01307
  Cser resistive 197.413, trap 193.926 pF
drops below are from 100 kHz to 1 MHz
Cp drop: resistive 1.958 %, trap 1.958 %
Cser drop: resistive 0.196 %, trap 1.960 %
loss ratio resistive/trap at 1 MHz 10.31
distributed residue C/Cser-1 at 1 MHz 0.198 %
Cp drop, half gate radius 0.221 %
Cp drop with accumulation-layer conduction 1.591 %
  (2 V overdrive, 100 cm2/Vs, 7941 ohm/square)
Cp drop with gap surface depletion 2.120 %
  (1 V surface barrier, depth 99.2 nm)
Cp drop at 423 K, mobility as T^-1.5: 5.227 %
Cp drop with Cs = 2 uF/cm2: 1.610 %
Cp drop with 0.1 uH lead: 1.885 %
oxide field 1.580 MV/cm (rough breakdown 8 MV/cm)
direct-tunnelling exponent 55.3, leakage 1.2e-18 A/cm2
direct-tunnelling/capacitive admittance at 100 kHz 1.5e-18
accumulation density 7.86e+12 cm^-2
subband Fermi energy 94.1 meV (mass 0.2 m_e)
thermal energy at 300 K 25.85 meV
checks complete
```
